# Reference electrode and current bias: recovering four-terminal transmissions from measured resistances: verification in Python

```python
# RESULT UNDER TEST: three independent current biases of a four-terminal sample
# give all twelve transmissions by inversion of the reduced resistance matrix.
# T[p,q]: transmission from terminal q to p, per spin; G0 = 2 e^2/h.
# Terminals: 1 left, 2 top, 3 right, 4 bottom (voltage reference).
# J, U: 3x3 currents and voltages, one bias per column; R = U J^-1; g = R^-1.
# The full conductance matrix is E g E^T, where E is the identity above a row of -1.
# Sum-rule closure is automatic; nonnegativity and extra measurements are real tests.
# Reference transmissions come from a lattice Green function of a cross junction.
import numpy as np
from scipy import constants as const
from scipy.optimize import root

e, h, hbar = const.e, const.h, const.hbar
G0 = 2 * e**2 / h
mass = 0.067 * const.m_e
sites, spacing_nm = 15, 5.0
spacing = spacing_nm * 1e-9
hop = hbar**2 / (2 * mass * spacing**2) / e * 1e3       # meV
fermi, field, temperature = 11.0, 1.0, 1.5              # meV, T, K
kT = const.k * temperature / e * 1e3                   # meV
bias, noise_V = 2e-9, 20e-9                            # A, V
coord = np.arange(sites) - (sites - 1) / 2
shift = np.eye(sites, k=-1)
slice_H = 4 * hop * np.eye(sites) - hop * (shift + shift.T)
bump_height, bump_radius = 6.0, 15.0                   # meV, nm
bump_x, bump_y = 15.0, -10.0                           # nm
X, Y = np.meshgrid(coord * spacing_nm, coord * spacing_nm, indexing="ij")
bump = bump_height * np.exp(-((X-bump_x)**2 + (Y-bump_y)**2) / (2*bump_radius**2))
off = ~np.eye(4, dtype=bool)


def lead_self_energy(energy, outward):
    """Self-energy of a semi-infinite lead; outward = H[next slice, this slice]."""
    z = (energy + 1e-6j) * np.eye(sites)
    surface = slice_H.astype(complex)
    bulk = surface.copy()
    a, b = outward.conj().T.copy(), outward.copy()
    for _ in range(60):
        gr = np.linalg.inv(z - bulk)
        ab, ba = a @ gr @ b, b @ gr @ a
        surface = surface + ab
        bulk = bulk + ab + ba
        a, b = a @ gr @ a, b @ gr @ b
        if max(np.abs(a).max(), np.abs(b).max()) < 1e-13:
            break
    return outward.conj().T @ np.linalg.inv(z - surface) @ outward


def transmissions(energy, B, potential, attached=(0, 1, 2, 3)):
    theta = e * B * spacing**2 / hbar
    hx = np.kron(shift, np.diag(-hop * np.exp(1j * theta * coord)))
    hy = np.kron(np.eye(sites), -hop * shift)
    H = np.diag(4 * hop + potential.ravel()) + hx + hx.conj().T + hy + hy.T
    ids = np.arange(sites**2).reshape(sites, sites)
    faces = [ids[0], ids[:, -1], ids[-1], ids[:, 0]]
    signs = [-1, -1, 1, 1]
    edge = [0, coord[-1], 0, coord[0]]
    A = energy * np.eye(sites**2) - H
    gamma = {}
    for p in attached:
        out = np.diag(-hop * np.exp(1j * signs[p] * theta * coord))
        sigma = lead_self_energy(energy, out)
        # vertical leads use a rotated gauge; convert back to the sample gauge
        u = np.exp(-1j * theta * coord * edge[p])
        sigma = u.conj()[:, None] * sigma * u[None, :]
        A[np.ix_(faces[p], faces[p])] -= sigma
        gamma[p] = 1j * (sigma - sigma.conj().T)
    green = np.linalg.inv(A)
    T = np.zeros((4, 4))
    for p in attached:
        for q in attached:
            if p != q:
                block = green[np.ix_(faces[p], faces[q])]
                T[p, q] = np.trace(gamma[p] @ block @ gamma[q] @ block.conj().T).real
    return T


def open_modes(energy, B):
    """Count Bloch-band crossings of the lead; half of them move outward."""
    theta = e * B * spacing**2 / hbar
    k = np.linspace(-np.pi, np.pi, 801)
    diag = -2 * hop * np.cos(k[:, None] - theta * coord[None, :])
    bands = np.linalg.eigvalsh(slice_H[None] + diag[:, :, None] * np.eye(sites))
    return int(np.sum(np.diff(np.sign(bands - energy), axis=0) != 0)) // 2


E = np.vstack([np.eye(3), -np.ones(3)])


def reconstruct(U, J):
    full = E @ (J @ np.linalg.inv(U)) @ E.T
    return np.where(off, -full / G0, 0.0), full


def standard_error(full, sigma_R):
    left = np.sqrt((full[:, :3]**2).sum(axis=1))
    right = np.sqrt((full[:3, :]**2).sum(axis=0))
    return sigma_R / G0 * np.outer(left, right)


# Scattering solver: straight wire, rotational symmetry, field reversal
N = open_modes(fermi, field)
assert N == open_modes(fermi - 8*kT, field) == open_modes(fermi + 8*kT, field)
wire = transmissions(fermi, field, 0 * bump, attached=(0, 2))
assert abs(wire[2, 0] - N) < 1e-3
clean = transmissions(fermi, field, 0 * bump)
turn = [clean[1, 0], clean[2, 1], clean[3, 2], clean[0, 3]]
assert np.ptp(turn) < 1e-4 and clean[1, 0] > clean[3, 0]
T_fermi = transmissions(fermi, field, bump)
assert np.allclose(transmissions(fermi, -field, bump), T_fermi.T, atol=1e-4)

# Energy-resolved transmissions and their thermal average
energies = fermi + kT * np.arange(-28, 29) / 2
T_E = np.array([transmissions(x, field, bump) for x in energies])
assert np.abs(T_E.sum(axis=1) - T_E.sum(axis=2)).max() < 1e-4
weights = 0.5 / (4 * np.cosh((energies - fermi) / (2 * kT))**2)
T_ref = np.einsum("e,epq->pq", weights, T_E)
T_half = np.einsum("e,epq->pq", 2 * weights[::2], T_E[::2])
assert np.abs(T_ref - T_half).max() < 1e-3


def landauer_currents(V):
    """Finite-bias currents from Fermi functions, with no linearization."""
    f = 1 / (1 + np.exp((energies[:, None] - fermi + 1e3 * V[None, :]) / kT))
    diff = f[:, :, None] - f[:, None, :]
    dE = 0.5 * kT * 1e-3 * e
    return -(2 * e / h) * dE * np.sum(T_E * diff, axis=(0, 2))


def solve_bias(currents, leak=0.0):
    def residual(x):
        V = np.append(x * 1e-5, 0.0)
        return (landauer_currents(V)[:3] + leak*V[1]*np.eye(3)[1] - currents) / bias
    x = root(residual, np.zeros(3), tol=1e-12).x
    assert np.abs(residual(x)).max() < 1e-8
    V = np.append(x * 1e-5, 0.0)
    return V[:3], landauer_currents(V)[3]


def measure(leak=0.0):
    U, one_polarity, ground = [], [], []
    for k in range(3):
        plus, ground_plus = solve_bias(bias * np.eye(3)[k], leak)
        minus, ground_minus = solve_bias(-bias * np.eye(3)[k], leak)
        U.append((plus - minus) / 2)
        one_polarity.append(plus)
        ground.append((ground_plus - ground_minus) / 2)
    return np.array(U).T, np.array(one_polarity).T, np.array(ground)


J = bias * np.eye(3)
U, U_plus, ground = measure()
R = U / bias
T_rec, full = reconstruct(U, J)
assert np.abs(T_rec - T_ref).max() < 1e-3
assert np.abs(ground + bias).max() < 1e-4 * bias
error_reversed = np.abs(T_rec - T_ref).max()
error_single = np.abs(reconstruct(U_plus, J)[0] - T_ref).max()

# Random balanced networks with arbitrary independent biases
rng = np.random.default_rng(7)
for _ in range(50):
    network = np.roll(np.eye(4), 1, axis=0)
    for _ in range(8):
        network += rng.random() * np.eye(4)[rng.permutation(4)]
    network[~off] = 0
    conductance = G0 * (np.diag(network.sum(axis=1)) - network)
    currents = rng.normal(size=(3, 3))
    V4 = np.linalg.lstsq(conductance / G0, E @ currents / G0, rcond=None)[0]
    V3 = V4[:3] - V4[3]
    assert np.allclose(reconstruct(V3, currents)[0], network, atol=1e-7)
    R_net = V3 @ np.linalg.inv(currents)
    assert R_net.min() * G0 > -1e-8
    assert np.all(np.diag(R_net)[None, :] - R_net > -1e-8 / G0)

# Noisy data and first-order errors against direct repeated inversion
U_noisy = U + noise_V * rng.normal(size=(3, 3))
R_noisy = U_noisy / bias
T_noisy, full_noisy = reconstruct(U_noisy, J)
sigma_R = noise_V / bias
sigma_T = standard_error(full_noisy, sigma_R)
assert np.all(np.abs(T_noisy - T_ref)[off] < 5 * sigma_T[off])
samples = np.linalg.inv(R + sigma_R * rng.normal(size=(20000, 3, 3)))
spread = (E @ samples @ E.T).std(axis=0) / G0
ratio = spread[off] / standard_error(full, sigma_R)[off]
assert np.abs(ratio - 1).max() < 0.03
z_min = (T_noisy[off] / sigma_T[off]).min()
assert z_min > -3
S_noisy = T_noisy.sum(axis=1)
assert np.all(S_noisy < N)

# Redundant fourth bias: current from terminal 1 to terminal 3
pattern = bias * np.array([1, 0, -1])
V_plus, V_minus = solve_bias(pattern)[0], solve_bias(-pattern)[0]
hall_direct = (V_plus[1] - V_minus[1]) / (2 * bias)
hall_predicted = R_noisy[1, 0] - R_noisy[1, 2]
assert abs(hall_direct - (R[1, 0] - R[1, 2])) < 1e-3 * R.max()
assert abs(hall_direct - hall_predicted) < 5 * np.sqrt(2) * sigma_R

# Fault 1: one voltmeter reading has reversed polarity
U_bad = U_noisy.copy()
U_bad[1, 0] *= -1
T_bad, full_bad = reconstruct(U_bad, J)
z_bad = (T_bad[off] / standard_error(full_bad, sigma_R)[off]).min()
closure_bad = np.abs(T_bad.sum(axis=0) - T_bad.sum(axis=1)).max()
assert z_bad < -3 and closure_bad < 1e-9

# Fault 2: uncorrected series resistance, in each lead and in all leads
series = 200.0
rho, S = G0 * series, T_rec.sum(axis=1)
for k in range(4):
    vector = np.eye(3)[k] if k < 3 else np.ones(3)
    changed = reconstruct(R + series * np.outer(vector, vector), np.eye(3))[0]
    expected = T_rec + rho * np.outer(T_rec[:, k], T_rec[k]) / (1 + rho * S[k])
    expected[k] = T_rec[k] / (1 + rho * S[k])
    expected[:, k] = T_rec[:, k] / (1 + rho * S[k])
    assert np.allclose(changed[off], expected[off], atol=1e-9)
R_series = R + series * (np.eye(3) + np.ones((3, 3)))
T_series = reconstruct(R_series, np.eye(3))[0]
assert T_series[off].min() > 0 and T_series.sum(axis=1).max() < N
r_limit = (1 / S[0] - 1 / N) / G0
R_over = R - r_limit * np.diag([1, 0, 0])
T_over = reconstruct(R_over, np.eye(3))[0]
assert abs(T_over[0].sum() - N) < 1e-8

# Fault 3: leakage from terminal 2 to earth, bypassing the ground ammeter
leak = 1e-6
U_leak, _, ground_leak = measure(leak)
T_leak = reconstruct(U_leak, J)[0]
expected = T_ref.copy()
expected[1, 3] += leak / G0
expected[3, 1] += leak / G0
assert np.abs(T_leak - expected).max() < 1e-3
missing = bias + ground_leak
assert np.allclose(missing, leak * U_leak[1], atol=1e-4 * bias)

# Sizes of neglected effects
zeeman = 0.4 * const.physical_constants["Bohr magneton"][0] * field / e * 1e3
T_split = sum(transmissions(fermi + s*zeeman/2, field, bump) for s in (-1, 1)) / 2
k_fermi = np.sqrt(2 * mass * fermi * 1e-3 * e) / hbar
mobility = 1e6                                         # cm2/Vs
free_path = hbar * k_fermi * mobility * 1e-4 / e
k_lattice = np.arccos(1 - fermi / (2 * hop))
lattice_error = hop * k_lattice**2 / fermi - 1


def table(label, matrix, digits):
    print(label)
    for row in matrix:
        print("  " + " ".join(f"{x:10.{digits}f}" for x in row))


print(f"mass {mass/const.m_e:.3f} m_e; arm width {(sites+1)*spacing_nm:.0f} nm; "
      f"lattice spacing {spacing_nm:.0f} nm; hopping {hop:.2f} meV")
print(f"Fermi energy {fermi:.1f} meV; field {field:.1f} T; "
      f"temperature {temperature:.1f} K; kT {kT:.4f} meV")
print(f"bump: {bump_height:.1f} meV, radius {bump_radius:.0f} nm, "
      f"centre ({bump_x:.0f}, {bump_y:.0f}) nm")
print(f"sheet density {k_fermi**2/(2*np.pi)*1e-4:.2e} cm^-2; "
      f"cyclotron radius {hbar*k_fermi/(e*field)*1e9:.1f} nm")
print(f"open modes per lead and spin: {N}; 1/G0 = {1/G0:.2f} ohm")
print(f"bias {bias*1e9:.1f} nA; reading noise {noise_V*1e9:.0f} nV; "
      f"resistance error {sigma_R:.1f} ohm")
table("noisy voltages (uV), rows terminals 1-3, columns biases:", U_noisy*1e6, 4)
table("reduced resistance matrix (ohm):", R_noisy, 1)
table("reduced conductance matrix / G0:", full_noisy[:3, :3] / G0, 4)
table("reconstructed T, row = to, column = from:", T_noisy, 4)
table("standard errors of T (ignore diagonal):", sigma_T, 4)
table("thermal-average reference T:", T_ref, 4)
print("reconstructed S_p: " + " ".join(f"{x:.4f}" for x in S_noisy))
print("reflections N-S_p: " + " ".join(f"{N-x:.4f}" for x in S_noisy))
print(f"smallest T/error {z_min:.1f}; condition number of R {np.linalg.cond(R_noisy):.2f}")
print(f"Monte Carlo/formula error ratio: {ratio.min():.3f} to {ratio.max():.3f}")
print(f"fourth bias, (V2-V4)/I: predicted {hall_predicted:.1f}, direct {hall_direct:.1f} ohm")
print(f"reversed reading: smallest T {T_bad[off].min():.3f}, T/error {z_bad:.1f}, "
      f"closure error {closure_bad:.1e}")
print(f"{series:.0f} ohm in every lead: largest T change "
      f"{np.abs(T_series-T_rec).max():.4f}, smallest T {T_series[off].min():.4f}")
print(f"lead 1 correction at channel bound {r_limit:.1f} ohm; "
      f"smallest T there {T_over[off].min():.4f}")
print(f"leak {1/leak*1e-6:.1f} Mohm: T24 and T42 shift {leak/G0:.4f}; "
      f"missing current, bias 2: {missing[1]*1e12:.2f} pA")
print(f"finite-bias T error: one polarity {error_single:.1e}, reversed {error_reversed:.1e}")
print(f"thermal averaging changes T by at most {np.abs(T_ref-T_fermi).max():.4f}")
print(f"Zeeman splitting (g about 0.4) {zeeman:.4f} meV; "
      f"T change {np.abs(T_split-T_fermi).max():.1e}")
print(f"mean free path at rough mobility {mobility:.0e} cm2/Vs: {free_path*1e6:.1f} um")
print(f"Fermi energy / rough 1.5 eV gap: {fermi/1500:.4f}; "
      f"lattice dispersion error {100*lattice_error:.1f} %")
print("done: every assertion held")
```

Printed output:

```
mass 0.067 m_e; arm width 80 nm; lattice spacing 5 nm; hopping 22.75 meV
Fermi energy 11.0 meV; field 1.0 T; temperature 1.5 K; kT 0.1293 meV
bump: 6.0 meV, radius 15 nm, centre (15, -10) nm
sheet density 3.08e+11 cm^-2; cyclotron radius 91.5 nm
open modes per lead and spin: 3; 1/G0 = 12906.40 ohm
bias 2.0 nA; reading noise 20 nV; resistance error 10.0 ohm
noisy voltages (uV), rows terminals 1-3, columns biases:
     12.0458     3.3367     4.8011
      9.1357    12.1083     4.9974
      8.1561     8.0154    13.2579
reduced resistance matrix (ohm):
      6022.9     1668.4     2400.5
      4567.9     6054.2     2498.7
      4078.1     4007.7     6629.0
reduced conductance matrix / G0:
      2.9324    -0.1401    -1.0091
     -1.9560     2.9341    -0.3976
     -0.6214    -1.6877     2.8082
reconstructed T, row = to, column = from:
      0.0000     0.1401     1.0091     1.7832
      1.9560     0.0000     0.3976     0.5804
      0.6214     1.6877     0.0000     0.4991
      0.3550     1.1063     1.4014     0.0000
standard errors of T (ignore diagonal):
      0.0086     0.0081     0.0072     0.0047
      0.0098     0.0093     0.0083     0.0053
      0.0092     0.0088     0.0078     0.0050
      0.0050     0.0048     0.0042     0.0027
thermal-average reference T:
      0.0000     0.1337     1.0128     1.7853
      1.9609     0.0000     0.4062     0.5812
      0.6183     1.6940     0.0000     0.5023
      0.3526     1.1206     1.3956     0.0000
reconstructed S_p: 2.9324 2.9341 2.8082 2.8627
reflections N-S_p: 0.0676 0.0659 0.1918 0.1373
smallest T/error 17.2; condition number of R 4.15
Monte Carlo/formula error ratio: 0.989 to 1.006
fourth bias, (V2-V4)/I: predicted 2069.1, direct 2049.7 ohm
reversed reading: smallest T -3.585, T/error -156.7, closure error 0.0e+00
200 ohm in every lead: largest T change 0.1597, smallest T 0.1739
lead 1 correction at channel bound 100.1 ohm; smallest T there 0.1368
leak 1.0 Mohm: T24 and T42 shift 0.0129; missing current, bias 2: 11.98 pA
finite-bias T error: one polarity 9.5e-04, reversed 5.4e-06
thermal averaging changes T by at most 0.0042
Zeeman splitting (g about 0.4) 0.0232 meV; T change 1.0e-05
mean free path at rough mobility 1e+06 cm2/Vs: 9.2 um
Fermi energy / rough 1.5 eV gap: 0.0073; lattice dispersion error 4.3 %
done: every assertion held
```
